# Cheung's Method for Schottky Diodes: Algorithm, Error Propagation and Consistency Check: verification in Python

```python
"""Cheung analysis of a forward Schottky diode, tested on synthetic data.

Result under test: for I much larger than the saturation current,
  dV/dlnI = I*R + n*Vt   and   V - n*Vt*ln(I/(A*Astar*T^2)) = I*R + n*phi.
For finite pairs, delta V/delta lnI = n*Vt + R*L exactly, where
L = delta I/delta lnI is the logarithmic mean current.
R: series resistance (ohm), n: ideality factor, phi: barrier (eV),
Vt = kT/q (V), A: area (cm2), Astar: Richardson constant (A/cm2/K2).
R1 and R2 are the slopes of the first and second straight lines.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k, e, h, hbar, m_e, epsilon_0, pi

# Rough parameters of a nickel contact on n-type 4H-SiC
T, PHI, N_ID, RS, A_STAR = 300.0, 1.5, 1.05, 2.0, 146.0
RADIUS_CM = 0.015
AREA = pi * RADIUS_CM**2
VT = k * T / e
NOISE = 0.002
GAP = 5                         # index distance between paired points
VOLTS = np.linspace(1.08, 1.34, 27)


def thermionic(vj, temp=T):
    vt = k * temp / e
    saturation = AREA * A_STAR * temp**2 * np.exp(-PHI / vt)
    return saturation * np.expm1(vj / (N_ID * vt))


def sweep(volts, junction_current):
    """Solve junction voltage + resistor voltage = applied voltage."""
    result = []
    for v in volts:
        vj = brentq(lambda u: u + RS * junction_current(u) - v,
                    0.0, v, xtol=1e-15, rtol=1e-14)
        result.append(junction_current(vj))
    return np.array(result)


def second_fit(volts, amps, nvt, temp=T, richardson=A_STAR):
    h_values = volts - nvt * np.log(amps / (AREA * richardson * temp**2))
    return np.polyfit(amps, h_values, 1)


def extract(volts, amps, temp=T, richardson=A_STAR,
            log_mean=True, weighted=True):
    """Return R1, n, R2, phi."""
    dlog = np.log(amps[GAP:] / amps[:-GAP])
    dv = volts[GAP:] - volts[:-GAP]
    quotient = dv / dlog
    if log_mean:
        current = (amps[GAP:] - amps[:-GAP]) / dlog
    else:
        current = (amps[GAP:] + amps[:-GAP]) / 2
    weights = dv / quotient**2 if weighted else np.ones_like(dv)
    r1, nvt = np.polyfit(current, quotient, 1, w=weights)
    r2, intercept = second_fit(volts, amps, nvt, temp, richardson)
    n = nvt * e / (k * temp)
    return np.array([r1, n, r2, intercept / n])


truth = np.array([RS, N_ID, RS, PHI])
clean = sweep(VOLTS, thermionic)
fit_clean = extract(VOLTS, clean)
assert np.allclose(fit_clean, truth, rtol=1e-7, atol=0)

# Differential relation against finite differences of the implicit diode law
step = 1e-4
low, mid, high = sweep([1.2 - step, 1.2, 1.2 + step], thermionic)
derivative = 2 * step / np.log(high / low)
assert abs(derivative / (mid * RS + N_ID * VT) - 1) < 1e-5

# The arithmetic mean current is not a harmless replacement
fit_arithmetic = extract(VOLTS, clean, log_mean=False)
assert fit_arithmetic[0] < 0.98 * RS

# One noisy measurement and uncertainty propagation from its own data
rng = np.random.default_rng(1)
measured = clean * np.exp(NOISE * rng.standard_normal(clean.size))
fit = extract(VOLTS, measured)
jacobian = []
for j in range(clean.size):
    shift = np.zeros(clean.size)
    shift[j] = 1e-5
    jacobian.append((extract(VOLTS, measured * np.exp(shift))
                     - extract(VOLTS, measured * np.exp(-shift))) / 2e-5)
jacobian = np.array(jacobian)
sd = NOISE * np.linalg.norm(jacobian, axis=0)
sd_diff = NOISE * np.linalg.norm(jacobian[:, 2] - jacobian[:, 0])
assert np.all(np.abs(fit - truth) < 4 * sd)
assert abs(fit[2] - fit[0]) < 3 * sd_diff

# Repeated noisy measurements test the propagated uncertainties
trials, plain_trials = [], []
for _ in range(2000):
    sample = clean * np.exp(NOISE * rng.standard_normal(clean.size))
    trials.append(extract(VOLTS, sample))
    plain_trials.append(extract(VOLTS, sample, weighted=False))
trials, plain_trials = np.array(trials), np.array(plain_trials)
sd_mc = trials.std(axis=0, ddof=1)
sd_plain = plain_trials.std(axis=0, ddof=1)
sd_diff_mc = (trials[:, 2] - trials[:, 0]).std(ddof=1)
correlation = np.corrcoef(trials[:, 0], trials[:, 2])[0, 1]
assert np.allclose(sd, sd_mc, rtol=0.1, atol=0)
assert abs(sd_diff / sd_diff_mc - 1) < 0.1
assert np.all(np.abs(trials.mean(axis=0) - truth) < 0.2 * sd_mc)
assert sd_mc[1] < sd_plain[1] and correlation > 0

# An error in n*Vt changes the second resistance
coupling = np.cov(clean, np.log(clean))[0, 1] / np.var(clean, ddof=1)
nvt_error = 0.01 * N_ID * VT
r2_shift = second_fit(VOLTS, clean, N_ID * VT + nvt_error)[0] - RS
assert abs(r2_shift + coupling * nvt_error) < 1e-7

# Wrong constants can leave both resistances perfectly consistent
fit_a = extract(VOLTS, clean, richardson=2 * A_STAR)
assert np.allclose(fit_a[:3], truth[:3], rtol=1e-7)
assert abs(fit_a[3] - PHI - VT * np.log(2)) < 1e-7
T_WRONG = 303.0
fit_t = extract(VOLTS, clean, temp=T_WRONG)
ratio = T_WRONG / T
assert np.allclose(fit_t[[0, 2]], RS, rtol=1e-7)
assert abs(fit_t[1] - N_ID / ratio) < 1e-7
assert abs(fit_t[3] - ratio * (PHI + 2 * VT * np.log(ratio))) < 1e-7

# A junction shunt violates the assumed curve and must trigger the check
SHUNT = 20e3
fit_shunt = extract(VOLTS, sweep(VOLTS, lambda u: thermionic(u) + u / SHUNT))
assert abs(fit_shunt[2] - fit_shunt[0]) > 3 * sd_diff

# Self-heating: mean rise of a uniformly heated disk on a half-space
KAPPA = 370.0                    # W/m/K, rough
r_thermal = 8 / (3 * pi**2 * KAPPA * RADIUS_CM * 1e-2)
hot_current, rises = [], []
for v in VOLTS:
    temp = T
    for _ in range(15):
        amp = sweep([v], lambda u: thermionic(u, temp))[0]
        new_temp = T + r_thermal * amp * v
        change = abs(new_temp - temp)
        temp = new_temp
    assert change < 1e-8
    hot_current.append(amp)
    rises.append(temp - T)
fit_hot = extract(VOLTS, np.array(hot_current))
assert fit_hot[0] < RS

# Physical barrier with image force and optional diffusion limitation
DOPING, EPS_R, MOBILITY = 1e16, 9.7, 800.0   # cm-3, none, cm2/V/s
PHI_IDEAL = 1.57
MASS_X, MASS_Y, MASS_Z, VALLEYS = 0.58, 0.31, 0.33, 3
eps = EPS_R * epsilon_0
mass_dos = (MASS_X * MASS_Y * MASS_Z)**(1 / 3)
nc = VALLEYS * 2 * (2 * pi * mass_dos * m_e * k * T / h**2)**1.5 * 1e-6
fermi_gap = VT * np.log(nc / DOPING)
v_rich = A_STAR * T**2 / (e * nc)            # cm/s


def field_and_lowering(vj):
    bending = max(PHI_IDEAL - fermi_gap - vj - VT, 1e-4)
    field = np.sqrt(2 * e * DOPING * 1e6 * bending / eps)   # V/m
    return field, np.sqrt(e * field / (4 * pi * eps))


def physical(vj, diffusion):
    field, lowering = field_and_lowering(vj)
    current = AREA * A_STAR * T**2 * np.exp((vj - PHI_IDEAL + lowering) / VT)
    if diffusion:
        current /= 1 + v_rich / (MOBILITY * field * 1e-2)
    return current


fit_image = extract(VOLTS, sweep(VOLTS, lambda u: physical(u, False)))
amps_both = sweep(VOLTS, lambda u: physical(u, True))
fit_both = extract(VOLTS, amps_both)
assert fit_image[1] > 1 and fit_both[1] > 1
top_vj = VOLTS[-1] - RS * amps_both[-1]
top_field, top_lowering = field_and_lowering(top_vj)
zero_lowering = field_and_lowering(0.0)[1]
e00 = hbar / 2 * np.sqrt(DOPING * 1e6 / (MASS_Z * m_e * eps))  # eV
# The E00*coth(E00/Vt) formula is unreliable at this low doping, where most
# current passes near the barrier top; its n is not an established value
tunnel_n = (e00 / VT) / np.tanh(e00 / VT)
richardson_free = 4 * pi * m_e * k**2 * e / h**3 * 1e-4
richardson_mass = richardson_free * VALLEYS * np.sqrt(MASS_X * MASS_Y)
richardson_iso = richardson_free * VALLEYS * mass_dos


def row(label, values):
    z = (values[2] - values[0]) / sd_diff
    print(f"{label:16s} {values[0]:.4f} {values[2]:.4f} "
          f"{values[1]:.4f} {values[3]:.4f} {z:.2f}")


print(f"Input: R={RS:.2f} ohm, n={N_ID:.3f}, phi={PHI:.3f} eV")
print(f"T={T:.0f} K, Vt={VT*1e3:.3f} mV, Astar={A_STAR:.0f} A/cm2/K2")
print(f"Diameter={RADIUS_CM*2e4:.0f} um, area={AREA:.4e} cm2")
print(f"R times area={RS*AREA*1e3:.3f} mohm cm2")
print(f"Sweep={VOLTS[0]:.2f} to {VOLTS[-1]:.2f} V, points={len(VOLTS)}")
print(f"Current noise={NOISE*100:.1f} %, pair spacing={GAP} points")
print(f"Largest Is/I={AREA*A_STAR*T**2*np.exp(-PHI/VT)/clean[0]:.2e}")
print("Noisy data: V (V), I (mA), H (V)")
for j in [0, 5, 10, 15, 20, 26]:
    hv = VOLTS[j] - fit[1]*VT*np.log(measured[j]/(AREA*A_STAR*T**2))
    print(f"  {VOLTS[j]:.2f} {measured[j]*1e3:.5f} {hv:.5f}")
print("Noisy pairs: log-mean I (mA), quotient D (mV)")
for j in [0, 10, 21]:
    dl = np.log(measured[j+GAP] / measured[j])
    lm = (measured[j+GAP] - measured[j]) / dl
    print(f"  {lm*1e3:.4f} {(VOLTS[j+GAP]-VOLTS[j])/dl*1e3:.3f}")
print("Fits: R1 (ohm), R2 (ohm), n, phi (eV), (R2-R1)/sd")
row("clean", fit_clean)
row("noisy", fit)
row("arithmetic mean", fit_arithmetic)
row("Astar doubled", fit_a)
row("303 K assumed", fit_t)
row("20 kohm shunt", fit_shunt)
row("self-heating", fit_hot)
row("image force", fit_image)
row("image+diffusion", fit_both)
print(f"Propagated sd: R1={sd[0]:.5f}, R2={sd[2]:.5f} ohm")
print(f"Propagated sd: n={sd[1]:.5f}, phi={sd[3]*1e3:.3f} meV")
print(f"R2-R1={fit[2]-fit[0]:.5f} ohm, its sd={sd_diff:.5f} ohm")
print(f"Simulated sd: R1={sd_mc[0]:.5f}, R2={sd_mc[2]:.5f} ohm")
print(f"Simulated sd: n={sd_mc[1]:.5f}, phi={sd_mc[3]*1e3:.3f} meV")
print(f"Simulated sd of R2-R1={sd_diff_mc:.5f} ohm")
print(f"Correlation of R1 and R2={correlation:.3f}")
print(f"Unweighted sd: R1={sd_plain[0]:.5f} ohm, n={sd_plain[1]:.5f}")
print(f"Coupling b={coupling:.2f} 1/A; n +1%: R2 shift={r2_shift:.5f} ohm")
print(f"Thermal resistance={r_thermal:.3f} K/W, max rise={max(rises):.3f} K")
print(f"Physical model: doping={DOPING:.1e} cm-3, eps_r={EPS_R:.1f}")
print(f"Mobility={MOBILITY:.0f} cm2/Vs, ideal barrier={PHI_IDEAL:.3f} eV")
print(f"Zero-bias image-lowered barrier={PHI_IDEAL-zero_lowering:.4f} eV")
print(f"Top-bias image lowering={top_lowering*1e3:.2f} meV")
print(f"Top-bias bending={(PHI_IDEAL-fermi_gap-top_vj)*1e3:.1f} meV")
print(f"Top-bias field={top_field*1e-8:.4f} MV/cm")
print(f"Richardson/drift velocity={v_rich/(MOBILITY*top_field*1e-2):.3f}")
print(f"Tunnelling E00={e00*1e3:.3f} meV, coth formula (unreliable here) n={tunnel_n:.6f}")
print(f"Nc={nc:.3e} cm-3, doping/Nc={DOPING/nc:.2e}")
print(f"Astar: anisotropic={richardson_mass:.1f}, "
      f"isotropic={richardson_iso:.1f} A/cm2/K2")
print("OK")
```

It prints:

```
Input: R=2.00 ohm, n=1.050, phi=1.500 eV
T=300 K, Vt=25.852 mV, Astar=146 A/cm2/K2
Diameter=300 um, area=7.0686e-04 cm2
R times area=1.414 mohm cm2
Sweep=1.08 to 1.34 V, points=27
Current noise=0.2 %, pair spacing=5 points
Largest Is/I=5.30e-18
Noisy data: V (V), I (mA), H (V)
  1.08 0.11093 1.57518
  1.13 0.67167 1.57629
  1.18 3.45014 1.58188
  1.23 11.79531 1.59851
  1.28 26.02504 1.62703
  1.34 47.76219 1.67055
Noisy pairs: log-mean I (mA), quotient D (mV)
  0.3114 27.764
  6.7886 40.674
  37.8195 102.775
Fits: R1 (ohm), R2 (ohm), n, phi (eV), (R2-R1)/sd
clean            2.0000 2.0000 1.0500 1.5000 -0.00
noisy            2.0026 2.0040 1.0499 1.5000 1.21
arithmetic mean  1.8954 2.0414 1.0347 1.5161 126.64
Astar doubled    2.0000 2.0000 1.0500 1.5179 -0.00
303 K assumed    2.0000 2.0000 1.0396 1.5155 -0.00
20 kohm shunt    1.7907 1.8342 1.1464 1.4060 37.78
self-heating     1.9917 1.9917 1.0500 1.5000 -0.01
image force      2.0177 2.0158 1.0236 1.5234 -1.64
image+diffusion  2.0387 2.0352 1.0336 1.5173 -3.02
Propagated sd: R1=0.00308, R2=0.00313 ohm
Propagated sd: n=0.00060, phi=0.611 meV
R2-R1=0.00140 ohm, its sd=0.00115 ohm
Simulated sd: R1=0.00302, R2=0.00311 ohm
Simulated sd: n=0.00059, phi=0.603 meV
Simulated sd of R2-R1=0.00113 ohm
Correlation of R1 and R2=0.933
Unweighted sd: R1=0.00688 ohm, n=0.00184
Coupling b=104.41 1/A; n +1%: R2 shift=-0.02834 ohm
Thermal resistance=4.868 K/W, max rise=0.313 K
Physical model: doping=1.0e+16 cm-3, eps_r=9.7
Mobility=800 cm2/Vs, ideal barrier=1.570 eV
Zero-bias image-lowered barrier=1.5375 eV
Top-bias image lowering=17.16 meV
Top-bias bending=131.3 meV
Top-bias field=0.0198 MV/cm
Richardson/drift velocity=0.282
Tunnelling E00=1.038 meV, coth formula (unreliable here) n=1.000537
Nc=1.834e+19 cm-3, doping/Nc=5.45e-04
Astar: anisotropic=152.9, isotropic=140.6 A/cm2/K2
OK
```
